## Which effective masses did this donor calculation use?

**Question.** I have the output of a variational donor calculation for one Δ valley of Si, with the valley axis along $z$. It minimised the energy of the envelope

$$F=(\pi a^2b)^{-1/2}\exp\left[-\sqrt{(x^2+y^2)/a^2+z^2/b^2}\right]$$

and printed $a=$ 2.43 nm and $b=$ 1.40 nm, each rounded to within $\delta=$ 0.005 nm. (These radii are made up for the exercise.) The screening was $\kappa=$ 11.7, the static dielectric constant at 300 K compiled by the Ioffe Institute. The input masses are lost. Can I recover them, with error bounds?

---

**Answer.** Yes. Two stationarity conditions fix two masses.

**The equation behind the calculation**

Expand $\psi=\sum_{\mathbf q}A_{\mathbf q}\phi_{\mathbf k_0+\mathbf q}$ in Bloch functions of the conduction band near the valley minimum $\mathbf k_0$. The premises are:

- Other bands and valleys are dropped.
- $A_{\mathbf q}$ is confined to small $q$, where $u_{\mathbf k_0+\mathbf q}\approx u_{\mathbf k_0}$.
- $U$ is smooth on the lattice scale, so its matrix elements reduce to the Fourier coefficients $\tilde U(\mathbf q-\mathbf q')$.

Then

$$E_c(\mathbf k_0+\mathbf q)A_{\mathbf q}+\sum_{\mathbf q'}\tilde U(\mathbf q-\mathbf q')A_{\mathbf q'}=EA_{\mathbf q}.$$

With $F\propto\sum_{\mathbf q}A_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$, the sum over $\mathbf q'$ becomes the product $UF$, and $\mathbf q$ becomes $-i\nabla$:

$$[E_c(\mathbf k_0-i\nabla)+U(\mathbf r)]F=EF,\qquad \psi\approx F\,u_{\mathbf k_0}e^{i\mathbf k_0\cdot\mathbf r}.$$

Measure energy from the minimum and expand $E_c$ to second order, with masses $m_t$ (along $x,y$) and $m_l$ (along $z$). The donor potential is $U=-C/r$, with $C=e^2/(4\pi\varepsilon_0\kappa)$.

**Energy of the trial envelope**

Scaling $x,y$ by $a$ and $z$ by $b$ gives $\langle k_x^2\rangle=\langle k_y^2\rangle=1/(3a^2)$ and $\langle k_z^2\rangle=1/(3b^2)$. For $t=b/a<1$,

$$E(a,b)=\frac{\hbar^2}{6}\left(\frac{2}{m_ta^2}+\frac{1}{m_lb^2}\right)-\frac{C}{a}\,j(t),\qquad j=\frac{\arccos t}{\sqrt{1-t^2}}.$$

**Inversion**

Use $j'=(tj-1)/(1-t^2)$ and set $\partial E/\partial a=\partial E/\partial b=0$. With $a_0$ the Bohr radius and $m_e$ the free-electron mass,

$$\frac{m_t}{m_e}=\frac{2\kappa a_0}{3a}\,\frac{1-t^2}{j-t},\qquad
\frac{m_l}{m_e}=\frac{\kappa a_0}{3a}\,\frac{1-t^2}{t^3(1-tj)}.$$

Your radii give $t=$ 0.576 and $j=$ 1.17.

**Errors**

Differentiating the logarithms at fixed $\kappa$ gives

$$\frac{dm_t}{m_t}=-(1+P)\frac{da}{a}+P\frac{db}{b},\qquad
\frac{dm_l}{m_l}=-(1+Q)\frac{da}{a}+Q\frac{db}{b},$$

$$P=\frac{t(2+t^2-3tj)}{(1-t^2)(j-t)},\qquad
Q=-3+\frac{t(j-3t+2t^2j)}{(1-t^2)(1-tj)}.$$

Here $P=$ 0.448 and $Q=$ −2.42. Rounding errors can take either sign independently, so the first-order worst case adds magnitudes:

$$\frac{|\delta m_t|}{m_t}\le\delta\left(\frac{|1+P|}{a}+\frac{|P|}{b}\right),$$

and likewise for $m_l$ with $Q$ in place of $P$.

**Result**

| Mass | Value ($m_e$) | Rounding bound ($m_e$) |
|---|---|---|
| $m_t$ | 0.1909 | ± 0.0009 |
| $m_l$ | 0.911 | ± 0.011 |

The relative bound is 0.46% for $m_t$ and 1.2% for $m_l$. The longitudinal mass is the less well determined of the two, and an extra digit in $b$ would tighten it more than an extra digit in $a$.

As a check, put these masses back into $E(a,b)$: minimising over $a$ at fixed $b$, and over $b$ at fixed $a$, returns your two radii.